# When a Resistor-Biased Self-Electro-Optic Device Is Bistable: a program that tests the result

```python
"""Bistability of a resistor-biased self-electro-optic device.

Result under test: the circuit  V + R*P*S(V) = V0  has at least two stable states
if and only if some equilibrium has loop gain G = -R*P*S'(V) > 1.
V  reverse voltage on the diode (V)     V0 supply voltage (V)
R  load resistance (megohm)             P  incident power (uW)
S  responsivity (A/W), S' its slope     C  capacitance (pF)
With these units R*P*S is in volts and R*C is in microseconds.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

# Rough typical parameters of a GaAs/AlGaAs quantum-well modulator
PHOTON_EV = 1.46        # photon energy = zero-field exciton energy
V_BUILT_IN = 1.5        # built-in voltage, V
V_FORWARD = 1.0         # forward voltage where photocurrent vanishes, V
V_COLLECT = 0.3         # voltage scale of carrier collection, V
WIDTH_UM = 1.0          # intrinsic region, um
STARK_MEV = 20.0        # exciton red shift at 100 kV/cm, meV
SIGMA_MEV = 4.0         # Gaussian width (standard deviation), meV
A_EXCITON = 0.6         # peak exciton absorbance
A_BACKGROUND = 0.4      # constant background absorbance
A_LIGHT = 0.2           # light-hole peak absorbance, used in a variant
SUPPLY = 15.0           # V
LOAD = 1.0              # megohm
MESA_UM, SPOT_UM = 100.0, 50.0   # diameters
EPS_R = 13.0


def field_kv_cm(v):
    return 10.0 * (v + V_BUILT_IN) / WIDTH_UM


def absorbance(v, detune=0.0, light=None, spread=0.0, broad=0.0):
    """detune: photon energy below the zero-field exciton (meV);
    light: (offset, Stark coefficient) of the light-hole exciton (meV);
    spread: field difference across the wells (kV/cm);
    broad: relative line broadening at 100 kV/cm."""
    offsets = np.linspace(-0.5, 0.5, 21) * spread if spread else [0.0]
    total = 0.0
    for d in offsets:
        x2 = ((field_kv_cm(v) + d) / 100.0) ** 2
        sig = SIGMA_MEV * (1 + broad * x2)
        scale = SIGMA_MEV / sig      # line area is conserved
        a = A_BACKGROUND + A_EXCITON * scale * np.exp(
            -(STARK_MEV * x2 - detune) ** 2 / (2 * sig**2))
        if light is not None:
            # half of the light-hole peak was part of the background
            a = a - A_LIGHT / 2 + A_LIGHT * scale * np.exp(
                -(light[0] - light[1] * x2 + detune) ** 2 / (2 * sig**2))
        total = total + a
    return total / len(offsets)


def responsivity(v, **kw):
    collected = 1 - np.exp(-(v + V_FORWARD) / V_COLLECT)
    return (1 - np.exp(-absorbance(v, **kw))) * collected / PHOTON_EV


def slope(v, **kw):
    h = 1e-4
    return (responsivity(v + h, **kw) - responsivity(v - h, **kw)) / (2 * h)


def sign_change_roots(func, grid):
    y = func(grid)
    where = np.nonzero(y[:-1] * y[1:] < 0)[0]
    return [brentq(func, grid[i], grid[i + 1], xtol=1e-13) for i in where]


def equilibria(power, supply, load=LOAD, **kw):
    grid = np.linspace(-V_FORWARD, supply, 3001)
    return sign_change_roots(
        lambda v: v + load * power * responsivity(v, **kw) - supply, grid)


def folds(supply, **kw):
    """Voltages and powers where the loop gain on the curve equals one."""
    grid = np.linspace(-0.95 * V_FORWARD, supply - 0.01, 3001)
    volts = sign_change_roots(
        lambda v: responsivity(v, **kw) + (supply - v) * slope(v, **kw), grid)
    return [(v, (supply - v) / (LOAD * responsivity(v, **kw))) for v in volts]


def relax(start, power, duration):
    """Integrate the circuit equation; time is in units of R*C."""
    sol = solve_ivp(
        lambda t, y: [SUPPLY - y[0] - LOAD * power * responsivity(y[0])],
        (0, duration), [start], method="LSODA", rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


# --- Slope criterion against a count of equilibria, random circuits
rng = np.random.default_rng(4)
n_cases, n_bistable = 600, 0
for _ in range(n_cases):
    p_try, v0_try = rng.uniform(15, 50), rng.uniform(9, 17)
    found = equilibria(p_try, v0_try)
    criterion = any(-LOAD * p_try * slope(v) > 1 for v in found)
    assert criterion == (len(found) >= 3)
    n_bistable += len(found) >= 3
assert 20 <= n_bistable <= n_cases - 20

# --- Rising responsivity: one state at every power
rising_v = np.linspace(-0.9, 6, 200)
assert np.all(slope(rising_v, detune=15.0) > 0)
for p_try in np.linspace(5, 500, 60):
    assert len(equilibria(p_try, 6.0, detune=15.0)) == 1

# --- Switching powers, checked by time integration of the circuit
fold_list = folds(SUPPLY)
assert len(fold_list) == 2
(v_fold_low, p_down), (v_fold_high, p_up) = fold_list
assert p_down < p_up
assert relax(SUPPLY, 0.997 * p_up, 400) > v_fold_high
assert relax(SUPPLY, 1.003 * p_up, 400) < v_fold_low
assert relax(0.0, 1.003 * p_down, 400) < v_fold_low
assert relax(0.0, 0.997 * p_down, 400) > v_fold_high

# --- Three equilibria in the middle of the window
p_mid = 0.5 * (p_down + p_up)
states = equilibria(p_mid, SUPPLY)
assert len(states) == 3
gains = [-LOAD * p_mid * slope(v) for v in states]
assert gains[0] < 1 < gains[1] and gains[2] < 1
kick = 1e-4
measured_rate = np.log((relax(states[1] + kick, p_mid, 1.0) - states[1]) / kick)
assert abs(measured_rate - (gains[1] - 1)) < 2e-3
assert abs(relax(states[1] + 0.01, p_mid, 200) - states[2]) < 1e-5
assert abs(relax(states[1] - 0.01, p_mid, 200) - states[0]) < 1e-5

# --- Small-signal response on the high-voltage branch
dp = 1e-3
dv_dp_direct = (equilibria(p_mid + dp, SUPPLY)[2]
                - equilibria(p_mid - dp, SUPPLY)[2]) / (2 * dp)
dv_dp_formula = -LOAD * responsivity(states[2]) / (1 - gains[2])
assert abs(dv_dp_direct / dv_dp_formula - 1) < 1e-4

# --- Minimum supply, checked by monotonicity of the equilibrium curve
best = minimize_scalar(lambda v: v - responsivity(v) / slope(v),
                       bounds=(2.0, 6.0), method="bounded")
supply_min, v_tangent = best.fun, best.x


def curve_is_monotonic(supply):
    v = np.linspace(-0.95, supply - 0.01, 20001)
    return bool(np.all(np.diff((supply - v) / responsivity(v)) < 0))


assert curve_is_monotonic(0.99 * supply_min)
assert not curve_is_monotonic(1.01 * supply_min)

# --- A steep slope at a voltage that is not an equilibrium is not enough
v_grid = np.linspace(0, 10, 10001)
v_steep = v_grid[np.argmin(slope(v_grid))]
s_steep = -slope(v_steep)
p_trap = 25.0
gain_steep = LOAD * p_trap * s_steep
trap_states = equilibria(p_trap, SUPPLY)
assert gain_steep > 1 and len(trap_states) == 1
trap_gain = -LOAD * p_trap * slope(trap_states[0])
supply_fixed = v_steep + LOAD * p_trap * responsivity(v_steep)
assert len(equilibria(p_trap, supply_fixed)) == 3

# --- Stark shift of a finite 10 nm well by diagonalization
HB2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm^2


def well_energy(mass, barrier_ev, field):
    z = np.linspace(-13, 13, 1301)
    dz = z[1] - z[0]
    potential = np.where(np.abs(z) > 5, barrier_ev, 0.0) + field * 1e-4 * z
    kinetic = HB2 / mass / dz**2
    return 1e3 * eigh_tridiagonal(
        2 * kinetic + potential, np.full(z.size - 1, -kinetic),
        eigvals_only=True, select="i", select_range=(0, 0))[0]


def red_shift(mass, barrier_ev, field):
    return well_energy(mass, barrier_ev, 0) - well_energy(mass, barrier_ev, field)


test_field = 60.0
shift_e = red_shift(0.067, 0.24, test_field)
shift_hh = shift_e + red_shift(0.34, 0.13, test_field)
shift_lh = shift_e + red_shift(0.09, 0.13, test_field)
shift_model = STARK_MEV * (test_field / 100) ** 2
assert abs(shift_hh / shift_model - 1) < 0.3
lh_offset = well_energy(0.09, 0.13, 0) - well_energy(0.34, 0.13, 0)
light_hole = (lh_offset, shift_lh / (test_field / 100) ** 2)

# --- Neglected effects
doping = 1e15                                   # residual doping, cm^-3
spread = (const.e * doping * 1e6 * WIDTH_UM * 1e-6
          / (EPS_R * const.epsilon_0)) * 1e-5   # kV/cm
variants = [("light hole", dict(light=light_hole)),
            ("field spread", dict(spread=spread)),
            ("broadening 30%", dict(broad=0.3)),
            ("all three", dict(light=light_hole, spread=spread, broad=0.3))]
currents = [p_mid * responsivity(v) for v in states]      # uA
heat = max(currents[i] * states[i]
           + p_mid * (1 - np.exp(-absorbance(states[i]))) for i in (0, 2))
heating_k = heat * 1e-6 * 1000.0                # 1000 K/W, rough
intensity = p_mid * 1e-6 / (np.pi * (SPOT_UM * 1e-4 / 2) ** 2)
v_lowest = equilibria(0.9999 * p_up, SUPPLY)[0]
thermal_v = const.k * 300 / const.e
forward_na = 1e-11 * np.expm1(max(0.0, -v_lowest) / (2 * thermal_v)) * 1e9
capacitance = (EPS_R * const.epsilon_0 * np.pi * (MESA_UM * 1e-6 / 2) ** 2
               / (WIDTH_UM * 1e-6) * 1e12)
rc_us = LOAD * capacitance

# --- Output
print(f"wavelength {const.h*const.c/const.e/PHOTON_EV*1e9:.1f} nm, "
      f"photon {PHOTON_EV} eV")
print(f"supply {SUPPLY} V, load {LOAD} megohm, i-region {WIDTH_UM} um")
print(f"built-in {V_BUILT_IN} V, forward limit {V_FORWARD} V, "
      f"collection scale {V_COLLECT} V")
print(f"absorbance: exciton {A_EXCITON}, background {A_BACKGROUND}")
print(f"line sigma {SIGMA_MEV} meV, Stark {STARK_MEV} meV at 100 kV/cm")
for v in (0.0, 2.0, 4.0, 6.0, 8.0):
    print(f"V={v:.0f} V: field {field_kv_cm(v):.0f} kV/cm, "
          f"S {responsivity(v):.4f} A/W, S' {slope(v):+.4f} A/W/V")
print(f"steepest fall {s_steep:.4f} A/W/V at {v_steep:.2f} V")
print(f"random circuits {n_cases}, bistable {n_bistable}, all agree")
print(f"lower fold: V {v_fold_low:.3f} V, P {p_down:.2f} uW")
print(f"upper fold: V {v_fold_high:.3f} V, P {p_up:.2f} uW")
print(f"mid-window power {p_mid:.2f} uW")
for name, v, g, i in zip(("low", "middle", "high"), states, gains, currents):
    t = np.exp(-absorbance(v))
    print(f"{name}: V {v:.3f} V, I {i:.2f} uA, G {g:+.3f}, "
          f"T {t:.3f}, out {t*p_mid:.2f} uW")
print(f"middle growth rate x RC: integrated {measured_rate:.4f}, "
      f"G-1 {gains[1]-1:.4f}")
print(f"high branch dV/dP: direct {dv_dp_direct:.4f}, "
      f"formula {dv_dp_formula:.4f} V/uW")
print(f"minimum supply {supply_min:.2f} V, tangent at {v_tangent:.2f} V")
print(f"at {p_trap} uW: steepest-slope R*P*|S'| {gain_steep:.3f}")
print(f"  but one state: V {trap_states[0]:.2f} V, G {trap_gain:+.3f}")
print(f"  same R and P bistable at supply {supply_fixed:.2f} V")
print(f"capacitance {capacitance:.3f} pF, RC {rc_us:.3f} us")
print(f"optical energy scale P_up*RC {p_up*rc_us:.1f} pJ")
print(f"well model at {test_field:.0f} kV/cm: heavy-hole shift "
      f"{shift_hh:.2f} meV")
print(f"  quadratic law used {shift_model:.2f} meV")
print(f"light hole: offset {lh_offset:.1f} meV, shift {shift_lh:.2f} meV")
print(f"field spread {spread:.1f} kV/cm for doping {doping:.0e} cm^-3")
for name, kw in variants:
    f = folds(SUPPLY, **kw)
    text = ", ".join(f"{p:.2f}" for _, p in f) if f else "none"
    print(f"fold powers with {name}: {text} uW")
print(f"heating {heating_k:.3f} K at 1000 K/W, "
      f"exciton shift {0.45*heating_k:.3f} meV at 0.45 meV/K")
print(f"intensity {intensity:.2f} W/cm2, "
      f"{100*intensity/500:.2f} % of rough saturation 500 W/cm2")
print(f"lowest V in window {v_lowest:.3f} V, "
      f"forward current {forward_na:.2f} nA")
print(f"1 nA leakage drops {LOAD*1e-3*1e3:.1f} mV on the load")
print(f"largest field {field_kv_cm(SUPPLY):.0f} kV/cm, "
      f"{field_kv_cm(SUPPLY)/400:.2f} of rough breakdown 400 kV/cm")
print("all good")
```

Running it gives:

```
wavelength 849.2 nm, photon 1.46 eV
supply 15.0 V, load 1.0 megohm, i-region 1.0 um
built-in 1.5 V, forward limit 1.0 V, collection scale 0.3 V
absorbance: exciton 0.6, background 0.4
line sigma 4.0 meV, Stark 20.0 meV at 100 kV/cm
V=0 V: field 15 kV/cm, S 0.4166 A/W, S' +0.0489 A/W/V
V=2 V: field 35 kV/cm, S 0.4057 A/W, S' -0.0297 A/W/V
V=4 V: field 55 kV/cm, S 0.3057 A/W, S' -0.0603 A/W/V
V=6 V: field 75 kV/cm, S 0.2311 A/W, S' -0.0110 A/W/V
V=8 V: field 95 kV/cm, S 0.2258 A/W, S' -0.0000 A/W/V
steepest fall 0.0612 A/W/V at 3.78 V
random circuits 600, bistable 81, all agree
lower fold: V 2.066 V, P 32.04 uW
upper fold: V 5.417 V, P 39.71 uW
mid-window power 35.88 uW
low: V 0.020 V, I 14.98 uA, G -1.632, T 0.369, out 13.25 uW
middle: V 3.972 V, I 11.03 uA, G +2.171, T 0.551, out 19.78 uW
high: V 6.878 V, I 8.12 uA, G +0.061, T 0.669, out 24.02 uW
middle growth rate x RC: integrated 1.1708, G-1 1.1708
high branch dV/dP: direct -0.2412, formula -0.2412 V/uW
minimum supply 9.00 V, tangent at 3.78 V
at 25.0 uW: steepest-slope R*P*|S'| 1.529
  but one state: V 9.35 V, G +0.000
  same R and P bistable at supply 11.76 V
capacitance 0.904 pF, RC 0.904 us
optical energy scale P_up*RC 35.9 pJ
well model at 60 kV/cm: heavy-hole shift 8.84 meV
  quadratic law used 7.20 meV
light hole: offset 14.3 meV, shift 6.39 meV
field spread 13.9 kV/cm for doping 1e+15 cm^-3
fold powers with light hole: 34.47, 43.33, 26.59, 27.85 uW
fold powers with field spread: 32.17, 39.28 uW
fold powers with broadening 30%: 32.29, 38.05 uW
fold powers with all three: 34.91, 39.97 uW
heating 0.068 K at 1000 K/W, exciton shift 0.030 meV at 0.45 meV/K
intensity 1.83 W/cm2, 0.37 % of rough saturation 500 W/cm2
lowest V in window -0.331 V, forward current 6.04 nA
1 nA leakage drops 1.0 mV on the load
largest field 165 kV/cm, 0.41 of rough breakdown 400 kV/cm
all good
```
